# First Two Subband Edges of (13,0) and (14,0) Carbon Nanotubes: test program

```python
"""
Result under test: in nearest-neighbour tight binding the (n,0) nanotube has
subband edges  Delta_m = gamma*|1 - 2|cos(pi m/n)||, measured from midgap.
The ratio R of the second to the first edge is
  R = 2 cos(a/2) sin(pi/3 + s a)/sin(pi/3 - s a/2),  a = pi/(3n),
with s=+1 for n=3p+1 and s=-1 for n=3p+2, so R>2 for (13,0), R<2 for (14,0).
Trigonal warping (the cos(3 phi) term of the graphene energy) is the cause.
Symbols: gamma hopping (eV), bond = bond length (nm), lat = lattice constant,
period = axial period of the tube, delta = distance from zone corner * lat/2.
"""
import numpy as np
from scipy import constants as const

gamma = 2.7            # eV, rough typical value for carbon
bond = 0.142           # nm, rough typical value for carbon
lat = np.sqrt(3) * bond
period = 3 * bond


def lattice_levels(n, k=0.0, third=0.0):
    """Eigenvalues (eV) of the tube matrix built from atomic coordinates."""
    j = np.arange(n)
    x = np.concatenate([j * lat, (j + .5) * lat, (j + .5) * lat, j * lat])
    z = np.repeat([0.0, bond / 2, 3 * bond / 2, 2 * bond], n)
    h = np.zeros((4 * n, 4 * n), complex)
    for ix in (-1, 0, 1):
        for iz in (-1, 0, 1):
            dx = x[None, :] - x[:, None] + ix * n * lat
            dz = z[None, :] - z[:, None] + iz * period
            dist = np.hypot(dx, dz)
            phase = np.exp(1j * k * iz * period)
            h -= gamma * phase * (abs(dist - bond) < 1e-6)
            h -= third * phase * (abs(dist - 2 * bond) < 1e-6)
    assert np.allclose(h, h.conj().T)
    return np.linalg.eigvalsh(h)


def first_two(n, third=0.0):
    """First two distinct positive levels at k=0; each is a degenerate pair."""
    up = lattice_levels(n, 0.0, third)[2 * n:]
    assert abs(up[0] - up[1]) < 1e-9 and abs(up[2] - up[3]) < 1e-9
    assert up[2] - up[0] > 1e-4
    return up[0], up[2]


def edge(n, m):
    return gamma * abs(1 - 2 * abs(np.cos(np.pi * m / n)))


def side(n):
    return 1 if n % 3 == 1 else -1


def closed_ratio(n):
    a, s = np.pi / (3 * n), side(n)
    return (2 * np.cos(a / 2) * np.sin(np.pi / 3 + s * a)
            / np.sin(np.pi / 3 - s * a / 2))


# Edges from the derived formula against full diagonalization, and k scan.
for n in (13, 14):
    base = lattice_levels(n)[2 * n:]
    formula = np.sort([edge(n, m) for m in range(n)])
    assert np.allclose(base[:n], formula, atol=1e-9)
    for k in np.linspace(-np.pi / period, np.pi / period, 21):
        now = lattice_levels(n, k)[2 * n:]
        assert np.all(now[:4] >= base[:4] - 1e-9)

# Closed ratio, its side of two and its expansion, for several tubes.
for n in (7, 8, 13, 14, 25, 26, 40, 41):
    low, high = first_two(n)
    a = np.pi / (3 * n)
    assert abs(high / low - closed_ratio(n)) < 1e-8
    assert side(n) * (high / low - 2) > 0
    assert abs(high / low - 2 - side(n) * np.pi / (np.sqrt(3) * n)) < a**2


def graphene(delta, phi):
    """|E|/gamma from the lattice sum at distance delta from a zone corner."""
    kx = 2 * np.pi / (3 * lat) + 2 * delta / lat * np.cos(phi)
    ky = 2 * np.pi / (3 * bond) + 2 * delta / lat * np.sin(phi)
    vectors = [(lat / 2, bond / 2), (-lat / 2, bond / 2), (0.0, -bond)]
    return abs(sum(np.exp(1j * (kx * u + ky * v)) for u, v in vectors))


# Warping: the correction of first relative order is a pure cos(3 phi).
angles = 2 * np.pi * np.arange(360) / 360
small = 0.005
relative = graphene(small, angles) / (np.sqrt(3) * small) - 1
warp_coefficient = 2 * np.mean(relative * np.cos(3 * angles)) / small
assert abs(warp_coefficient - 1 / (2 * np.sqrt(3))) < 1e-4
remainder = relative - small * np.cos(3 * angles) / (2 * np.sqrt(3))
assert np.max(abs(remainder)) < small**2


def unwarped_ratio(n):
    """Ratio of edges when the energy is averaged over direction."""
    a = np.pi / (3 * n)
    return np.mean(graphene(2 * a, angles)) / np.mean(graphene(a, angles))


for n in (13, 14):
    assert abs(unwarped_ratio(n) - 2) < 0.02
    assert abs(closed_ratio(n) - 2) > 5 * abs(unwarped_ratio(n) - 2)

# Neglected curvature: s and three p orbitals per atom on the real cylinder.
e_s, v_ss, v_sp, v_pp = -7.3, -4.3, 5.0, 6.4   # eV, rough, p level at zero


def four_orbital_gaps(n, curved):
    """Gap at k=0 for each angular momentum m = 0..n//2 (eV)."""
    radius = lat / (4 * np.sin(np.pi / (2 * n)))   # keeps the bond length
    step = np.pi / n
    links = [(0, 1, step, bond / 2), (0, 1, -step, bond / 2),
             (1, 2, 0.0, bond), (2, 3, step, bond / 2),
             (2, 3, -step, bond / 2), (3, 0, 0.0, bond)]
    gaps = []
    for m in range(n // 2 + 1):
        h = np.zeros((16, 16), complex)
        for i, j, turn, dz in links:
            if curved:
                c, s = np.cos(turn), np.sin(turn)
                d = np.array([radius * (c - 1), radius * s, dz])
            else:
                c, s = 1.0, 0.0
                d = np.array([0.0, np.sign(turn) * lat / 2, dz])
            assert abs(np.linalg.norm(d) - bond) < 1e-9
            d = d / bond
            frame = np.array([[c, s, 0], [-s, c, 0], [0, 0, 1.0]])
            block = np.zeros((4, 4))
            block[0, 0] = v_ss
            block[0, 1:] = v_sp * (frame @ d)
            block[1:, 0] = -v_sp * d
            block[1:, 1:] = (-gamma * frame.T
                             + (v_pp + gamma) * np.outer(d, frame @ d))
            h[4*i:4*i+4, 4*j:4*j+4] += block * np.exp(1j * m * turn)
        h = h + h.conj().T
        for i in range(4):
            h[4 * i, 4 * i] += e_s
        ev = np.linalg.eigvalsh(h)
        gaps.append(ev[8] - ev[7])
    return np.array(gaps)


for n in (13, 14):
    flat = np.sort(four_orbital_gaps(n, False))[:2]
    assert np.allclose(flat, 2 * np.array(first_two(n)), atol=1e-8)

# Worked example.
third_hop = 0.2        # eV, rough third-neighbour hopping
overlap = 0.13         # rough nearest-neighbour overlap
kappa = 4.0            # rough effective dielectric constant
temperature = 300.0    # K
thermal = const.k * temperature / const.e
print(f"hopping gamma = {gamma} eV, bond = {bond} nm")
print(f"lattice constant = {lat:.4f} nm, period = {period:.3f} nm")
print(f"warping coefficient from lattice sum = {warp_coefficient:.4f}")
print(f"1/(2 sqrt 3) = {1 / (2 * np.sqrt(3)):.4f}")
print(f"4-orbital s level, ss, sp, pp sigma: {e_s}, {v_ss}, {v_sp}, {v_pp} eV")
print(f"third hop {third_hop} eV, overlap {overlap}, dielectric {kappa}")
print(f"kT at {temperature:.0f} K = {thermal:.4f} eV")
for n in (13, 14):
    a, s = np.pi / (3 * n), side(n)
    low, high = first_two(n)
    diameter = n * lat / np.pi
    print(f"--- ({n},0): s = {s:+d}, a = {a:.5f}, diameter {diameter:.3f} nm")
    for m in range(3, 7):
        print(f"m = {m}: Delta/gamma = {edge(n, m) / gamma:.5f}")
    print(f"Delta1 = {low:.4f} eV, Delta2 = {high:.4f} eV")
    print(f"gaps 2*Delta1 = {2 * low:.4f} eV, 2*Delta2 = {2 * high:.4f} eV")
    cone = np.sqrt(3) * a * gamma
    print(f"cone: {cone:.4f} eV, {2 * cone:.4f} eV")
    warped1 = cone - s * gamma * a**2 / 2
    warped2 = 2 * cone + s * gamma * (2 * a)**2 / 2
    assert abs(warped1 / low - 1) < 0.01 and abs(warped2 / high - 1) < 0.01
    print(f"cone + warping: {warped1:.4f} eV, {warped2:.4f} eV")
    print(f"ratio R = {high / low:.4f}")
    print(f"first-order R = {2 + s * np.pi / (np.sqrt(3) * n):.4f}")
    print(f"R from direction-averaged energy = {unwarped_ratio(n):.4f}")
    g1, g2 = np.sort(four_orbital_gaps(n, True))[:2]
    print(f"curved 4-orbital gaps {g1:.4f}, {g2:.4f} eV, R = {g2 / g1:.3f}")
    t1, t2 = first_two(n, third_hop)
    print(f"third neighbour: gaps {2*t1:.4f}, {2*t2:.4f} eV, R = {t2/t1:.3f}")
    w = overlap * high / gamma
    print(f"overlap raises gap 2 by {100 * (1 / (1 - w**2) - 1):.3f} %")
    coulomb = const.e / (4 * np.pi * const.epsilon_0 * kappa * diameter * 1e-9)
    print(f"Coulomb energy at diameter = {coulomb:.3f} eV")
    print(f"Boltzmann factor subband 2/1 = {np.exp(-(high-low)/thermal):.1e}")

print("checks complete")
```

Printed output:

```
hopping gamma = 2.7 eV, bond = 0.142 nm
lattice constant = 0.2460 nm, period = 0.426 nm
warping coefficient from lattice sum = 0.2887
1/(2 sqrt 3) = 0.2887
4-orbital s level, ss, sp, pp sigma: -7.3, -4.3, 5.0, 6.4 eV
third hop 0.2 eV, overlap 0.13, dielectric 4.0
kT at 300 K = 0.0259 eV
--- (13,0): s = +1, a = 0.08055, diameter 1.018 nm
m = 3: Delta/gamma = 0.49702
m = 4: Delta/gamma = 0.13613
m = 5: Delta/gamma = 0.29079
m = 6: Delta/gamma = 0.75893
Delta1 = 0.3675 eV, Delta2 = 0.7851 eV
gaps 2*Delta1 = 0.7351 eV, 2*Delta2 = 1.5703 eV
cone: 0.3767 eV, 0.7534 eV
cone + warping: 0.3680 eV, 0.7885 eV
ratio R = 2.1361
first-order R = 2.1395
R from direction-averaged energy = 1.9943
curved 4-orbital gaps 0.6467, 1.5994 eV, R = 2.473
third neighbour: gaps 0.6188, 1.3715 eV, R = 2.216
overlap raises gap 2 by 0.143 %
Coulomb energy at diameter = 0.354 eV
Boltzmann factor subband 2/1 = 9.7e-08
--- (14,0): s = -1, a = 0.07480, diameter 1.096 nm
m = 3: Delta/gamma = 0.56366
m = 4: Delta/gamma = 0.24698
m = 5: Delta/gamma = 0.13223
m = 6: Delta/gamma = 0.55496
Delta1 = 0.3570 eV, Delta2 = 0.6668 eV
gaps 2*Delta1 = 0.7141 eV, 2*Delta2 = 1.3337 eV
cone: 0.3498 eV, 0.6996 eV
cone + warping: 0.3574 eV, 0.6694 eV
ratio R = 1.8678
first-order R = 1.8704
R from direction-averaged energy = 1.9951
curved 4-orbital gaps 0.7532, 1.2347 eV, R = 1.639
third neighbour: gaps 0.6153, 1.1117 eV, R = 1.807
overlap raises gap 2 by 0.103 %
Coulomb energy at diameter = 0.328 eV
Boltzmann factor subband 2/1 = 6.2e-06
checks complete
```
